# Tait's Column-Tilt Rule from a Shadowing Construction of Ballistic Fans: a numerical check

```python
"""Tait's column-tilt rule tested by tracing rays onto a row of fan-shaped tips.

Result under test: beta = alpha - arcsin((1 - cos alpha)/2), a special case of
    sin(alpha - beta) = sin(theta) * (1 - (D/W) * cos(alpha)).
alpha: vapour incidence angle from the substrate normal
beta : column tilt from the substrate normal
D    : seed spacing on the substrate
theta: half-angle of the free circular sector grown by an unshadowed seed
W    : free tip width across the beam, W = 2 r sin(theta), r = sector radius
Tait's rule is the case W = D and r = D, hence theta = 30 degrees.
The tracer finds the first sector hit by each ray and knows no tilt formula.
It contains no substrate. At alpha = 70 deg and theta = 30 deg a substrate would
cut off part of the exposed arc for W/D below about 0.41 and lower the tilt.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, angstrom
from scipy.optimize import brentq


def tait_tilt(alpha):
    return alpha - np.arcsin((1 - np.cos(alpha)) / 2)


def general_tilt(alpha, theta, width_ratio):
    return alpha - np.arcsin(np.sin(theta) * (1 - np.cos(alpha) / width_ratio))


def tangent_tilt(alpha):
    return np.arctan(np.tan(alpha) / 2)


def trace_column(alpha, theta, width_ratio=1.0, neighbours=6, n_rays=20001):
    """Exposed part of the central sector, lengths in units of D."""
    to_source = np.array([np.sin(alpha), np.cos(alpha)])
    across = np.array([np.cos(alpha), -np.sin(alpha)])
    radius = width_ratio / (2 * np.sin(theta))
    step = width_ratio / n_rays
    offsets = (np.arange(n_rays) + 0.5) * step - width_ratio / 2
    origins = offsets[:, None] * across + 30.0 * to_source
    first_distance = np.full(n_rays, np.inf)
    owner = np.full(n_rays, 999)
    landing = np.zeros((n_rays, 2))
    for k in range(-neighbours, neighbours + 1):
        relative = origins - np.array([float(k), 0.0])
        along = relative @ to_source
        disc = along**2 - np.sum(relative**2, axis=1) + radius**2
        distance = along - np.sqrt(np.maximum(disc, 0.0))
        hit = relative - distance[:, None] * to_source
        in_sector = hit @ to_source >= radius * np.cos(theta) - 1e-10
        nearer = (disc > 0) & in_sector & (distance < first_distance)
        first_distance[nearer] = distance[nearer]
        owner[nearer] = k
        landing[nearer] = hit[nearer]
    exposed = np.flatnonzero(owner == 0)
    assert len(exposed) > 0 and np.all(np.diff(exposed) == 1)
    points = landing[exposed]
    middle_point = points[len(points) // 2]
    mean_point = points.mean(axis=0)
    directions = np.arctan2(points[:, 0], points[:, 1])
    return {
        "width": len(exposed) * step,
        "middle": offsets[exposed].mean(),
        "tilt": np.arctan2(middle_point[0], middle_point[1]),
        "mean_tilt": np.arctan2(mean_point[0], mean_point[1]),
        "lowest": points[:, 1].min(),
        "range": (directions.min(), directions.max()),
        "radius": radius,
        "tip": middle_point,
    }


deg = np.pi / 180
theta_tait = 30 * deg
angle_tol = 0.02 * deg   # finite spacing of the rays
length_tol = 3e-4        # same cause, in units of D
table_angles = [5, 15, 30, 45, 60, 70, 75, 80, 85]
traced = {}

# Strip width, strip midpoint and tilt for the Tait closure
for a in table_angles:
    alpha = a * deg
    col = trace_column(alpha, theta_tait)
    traced[a] = col
    assert abs(col["width"] - np.cos(alpha)) < length_tol
    assert abs(col["middle"] + (1 - np.cos(alpha)) / 2) < length_tol
    assert abs(col["tilt"] - tait_tilt(alpha)) < angle_tol
    assert col["lowest"] > 0
    assert abs(col["mean_tilt"] - col["tilt"]) < 0.5 * deg

    # Truncated neighbouring columns must not overlap in space
    low, high = col["range"]
    phi, rad = np.meshgrid(np.linspace(low, high, 200),
                           np.linspace(0.005, 1, 200) * col["radius"])
    x_rel, z_rel = rad * np.sin(phi) - 1.0, rad * np.cos(phi)
    phi_rel = np.arctan2(x_rel, z_rel)
    inside = ((np.hypot(x_rel, z_rel) < col["radius"] - 1e-9)
              & (phi_rel > low + 1e-9) & (phi_rel < high - 1e-9))
    assert not inside.any()

    # With neighbours and substrate both left out, the column must follow the beam
    alone = trace_column(alpha, theta_tait, neighbours=0)
    assert abs(alone["tilt"] - alpha) < angle_tol

# Other fan half-angles and other free tip widths
for a in (20, 45, 70, 85):
    for t in (20, 40):
        col = trace_column(a * deg, t * deg)
        assert abs(col["tilt"] - general_tilt(a * deg, t * deg, 1.0)) < angle_tol
alpha_ex = 70 * deg
sensitivity = []
for ratio in (np.cos(alpha_ex), 0.8, 1.0, 1.2):
    col = trace_column(alpha_ex, theta_tait, width_ratio=ratio)
    assert abs(col["tilt"] - general_tilt(alpha_ex, theta_tait, ratio)) < angle_tol
    sensitivity.append((ratio, col["tilt"]))
assert abs(sensitivity[0][1] - alpha_ex) < angle_tol

# Small-angle series, slope and grazing limit
x = sp.symbols("x")
rule = x - sp.asin((1 - sp.cos(x)) / 2)
coefficients = [sp.diff(rule, x, n).subs(x, 0) / sp.factorial(n) for n in range(5)]
coefficients = [sp.nsimplify(sp.simplify(c)) for c in coefficients]
assert coefficients == [0, 1, sp.Rational(-1, 4), 0, sp.Rational(1, 48)]
fine = np.linspace(0.001, np.pi / 2 - 0.001, 2001)
h = 1e-5
slope_fd = (tait_tilt(fine + h) - tait_tilt(fine - h)) / (2 * h)
slope_formula = 1 - np.sin(fine) / (2 * np.cos(fine - tait_tilt(fine)))
assert np.max(np.abs(slope_fd - slope_formula)) < 1e-7
assert np.all(np.diff(slope_formula) < 0)
grazing_slope = 1 - 1 / np.sqrt(3)
assert abs(slope_fd[-1] - grazing_slope) < 2e-3 and slope_fd.min() > 0
near_grazing = trace_column(89.9 * deg, theta_tait)
assert abs(near_grazing["tilt"] - 60 * deg) < 0.1 * deg

# Crossing with the tangent rule
difference = tait_tilt(fine) - tangent_tilt(fine)
assert np.count_nonzero(np.diff(np.sign(difference))) == 1
crossing = brentq(lambda a: tait_tilt(a) - tangent_tilt(a), 50 * deg, 80 * deg)

# Worked example
spacing = 100.0
example = traced[70]
beta_ex = tait_tilt(alpha_ex)
offset = spacing * (1 - np.cos(alpha_ex)) / 2
bohr = physical_constants["Bohr radius"][0] / angstrom
tip = spacing * np.array([np.sin(beta_ex), np.cos(beta_ex)])
assert np.max(np.abs(tip - spacing * example["tip"])) < 0.05

print("WORKED EXAMPLE (round model parameters)")
print(f"seed spacing D = {spacing:.1f} angstrom")
print(f"incidence alpha = {alpha_ex/deg:.1f} deg")
print(f"fan half-angle theta = {theta_tait/deg:.1f} deg")
print(f"fan radius r = {spacing*example['radius']:.1f} angstrom")
print(f"neighbour shift across beam = {spacing*np.cos(alpha_ex):.2f} angstrom")
print(f"neighbour shift to source = {spacing*np.sin(alpha_ex):.2f} angstrom")
print(f"exposed width, traced = {spacing*example['width']:.2f} angstrom")
print(f"midpoint s_m, traced = {spacing*example['middle']:.2f} angstrom")
print(f"midpoint distance |s_m|, formula = {offset:.2f} angstrom")
print(f"the same distance = {offset/bohr:.2f} bohr")
print(f"alpha - beta, formula = {(alpha_ex-beta_ex)/deg:.2f} deg")
print(f"beta, formula = {beta_ex/deg:.2f} deg")
print(f"beta, traced middle ray = {example['tilt']/deg:.2f} deg")
print(f"beta, flux-averaged point = {example['mean_tilt']/deg:.2f} deg")
print(f"tip position along substrate = {tip[0]:.2f} angstrom")
print(f"tip height above substrate = {tip[1]:.2f} angstrom")
print("TABLE: alpha, Tait beta, traced beta, tangent-rule beta (deg)")
for a in table_angles:
    print(f"{a:3d} {tait_tilt(a*deg)/deg:7.2f} {traced[a]['tilt']/deg:7.2f}"
          f" {tangent_tilt(a*deg)/deg:7.2f}")
print("SENSITIVITY at alpha = 70 deg, theta = 30 deg: W/D, traced beta without substrate (deg)")
for ratio, tilt in sensitivity:
    print(f"{ratio:.3f} {tilt/deg:7.2f}")
print("SENSITIVITY at alpha = 70 deg, W = D: theta, formula beta (deg)")
for t in (20, 30, 40):
    print(f"{t:3d} {general_tilt(alpha_ex, t*deg, 1.0)/deg:7.2f}")
print("LIMITS")
print("series coefficients, powers 0 to 4 (radians):", coefficients)
print(f"traced beta at alpha = 89.9 deg: {near_grazing['tilt']/deg:.2f} deg")
print(f"slope d beta/d alpha at grazing = {grazing_slope:.4f}")
print(f"crossing with tangent rule: alpha = {crossing/deg:.2f} deg")
print(f"beta at the crossing = {tait_tilt(crossing)/deg:.2f} deg")
print("every check passed")
```

Printed output:

```
WORKED EXAMPLE (round model parameters)
seed spacing D = 100.0 angstrom
incidence alpha = 70.0 deg
fan half-angle theta = 30.0 deg
fan radius r = 100.0 angstrom
neighbour shift across beam = 34.20 angstrom
neighbour shift to source = 93.97 angstrom
exposed width, traced = 34.20 angstrom
midpoint s_m, traced = -32.90 angstrom
midpoint distance |s_m|, formula = 32.90 angstrom
the same distance = 62.17 bohr
alpha - beta, formula = 19.21 deg
beta, formula = 50.79 deg
beta, traced middle ray = 50.79 deg
beta, flux-averaged point = 50.68 deg
tip position along substrate = 77.49 angstrom
tip height above substrate = 63.21 angstrom
TABLE: alpha, Tait beta, traced beta, tangent-rule beta (deg)
  5    4.89    4.89    2.50
 15   14.02   14.02    7.63
 30   26.16   26.16   16.10
 45   36.58   36.58   26.57
 60   45.52   45.52   40.89
 70   50.79   50.79   53.95
 75   53.25   53.25   61.81
 80   55.60   55.60   70.57
 85   57.84   57.84   80.08
SENSITIVITY at alpha = 70 deg, theta = 30 deg: W/D, traced beta without substrate (deg)
0.342   70.00
0.800   53.37
1.000   50.79
1.200   49.05
SENSITIVITY at alpha = 70 deg, W = D: theta, formula beta (deg)
 20   56.99
 30   50.79
 40   44.98
LIMITS
series coefficients, powers 0 to 4 (radians): [0, 1, -1/4, 0, 1/48]
traced beta at alpha = 89.9 deg: 59.96 deg
slope d beta/d alpha at grazing = 0.4226
crossing with tangent rule: alpha = 66.52 deg
beta at the crossing = 49.01 deg
every check passed
```
